# Fourfold Density Multiplication with a Semi-Implicit Ohta-Kawasaki Scheme: test program

```python
"""Fourfold density multiplication in a guided Ohta-Kawasaki model.

Result under test: a stabilized semi-implicit Fourier scheme conserves mass,
lowers the free energy at fixed parameters, and, after a two-depth anneal,
turns noise into four registered lines per guide period.

phi: scaled composition; depth: distance beyond the ordering point;
guide: field favouring phi > 0 on stripes; k: wave number in units of the
one-mode optimum; L0: equilibrium period. Free energy per volume:
 <phi^4/4 - (2+depth) phi^2/2 + |grad phi|^2/2
  + (phi-mean)(-Laplacian)^(-1)(phi-mean)/2 - guide*phi>.
"""
import numpy as np
from scipy import constants, fft, integrate, optimize, special

CELLS = 16                      # grid cells per lamellar period
HARMONICS = np.array([1, 3, 5, 7])
ANGLES = 2 * np.pi * np.arange(64) / 64
COSINES = np.cos(np.outer(HARMONICS, ANGLES))


class GuidedCopolymer:
    def __init__(self, shape, lengths, depth, guide):
        ny, nx = shape
        ky = 2 * np.pi * np.fft.fftfreq(ny, lengths[0] / ny)
        kx = 2 * np.pi * np.fft.rfftfreq(nx, lengths[1] / nx)
        self.shape, self.depth, self.guide = shape, depth, guide
        self.k2 = ky[:, None]**2 + kx[None, :]**2
        self.inverse_k2 = np.divide(1.0, self.k2,
                                    out=np.zeros_like(self.k2),
                                    where=self.k2 > 0)
        self.stiffness = self.k2 + self.inverse_k2
        weight = np.full(kx.size, 2.0)   # conjugate half of the spectrum
        weight[0] = weight[-1] = 1.0     # nx is even
        self.weight = weight / (nx * ny)**2
        self.stabilizer = 2 + depth

    def quadratic(self, field_hat, kernel):
        power = field_hat.real**2 + field_hat.imag**2
        return np.sum(self.weight * kernel * power)

    def energy(self, phi, phi_hat=None):
        if phi_hat is None:
            phi_hat = fft.rfft2(phi)
        square = phi * phi
        local = square * (0.25 * square - 0.5 * (2 + self.depth))
        return (np.mean(local - self.guide * phi)
                + 0.5 * self.quadratic(phi_hat, self.stiffness))

    def run(self, phi, dt, steps):
        s = self.stabilizer
        denominator = 1 + dt * self.k2 * (s + self.stiffness)
        keep = (1 + dt * s * self.k2) / denominator
        drive = dt * self.k2 / denominator
        phi_hat = fft.rfft2(phi)
        energies = [self.energy(phi, phi_hat)]
        peak, mean0, drift = np.max(np.abs(phi)), phi.mean(), 0.0
        for _ in range(steps):
            force = phi * (phi * phi - (2 + self.depth)) - self.guide
            phi_hat = keep * phi_hat - drive * fft.rfft2(force)
            phi = fft.irfft2(phi_hat, s=self.shape)
            energies.append(self.energy(phi, phi_hat))
            peak = max(peak, np.max(np.abs(phi)))
            drift = max(drift, abs(phi.mean() - mean0))
        return phi, {"energy": np.array(energies), "peak": peak,
                     "drift": drift}


def guide_profile(nx, strength):
    """Stripes half a period wide, one per four periods."""
    pitch = 4 * CELLS
    distance = np.abs((np.arange(nx) - CELLS // 2 + pitch // 2) % pitch
                      - pitch // 2)
    edge = CELLS // 4
    return strength * np.where(distance < edge, 1.0,
                               np.where(distance == edge, 0.5, 0.0))


def lamella(depth, k):
    """Minimum energy and odd cosine amplitudes at wave number k."""
    p2 = (HARMONICS * k)**2
    coefficient = p2 + 1 / p2 - 2 - depth

    def energy(a):
        return (0.25 * np.sum(coefficient * a * a)
                + np.mean((a @ COSINES)**4) / 4)

    def gradient(a):
        return (0.5 * coefficient * a
                + np.mean(COSINES * (a @ COSINES)**3, axis=1))

    start = np.array([np.sqrt(4 * depth / 3), 0.0, 0.0, 0.0])
    best = optimize.minimize(energy, start, jac=gradient, method="BFGS",
                             options={"gtol": 1e-9})
    return best.fun, best.x


def measure_lines(phi):
    """Line counts, worst centre offsets (cells), widths (cells) by row."""
    wanted = phi.shape[1] // CELLS
    ideal = CELLS * (np.arange(wanted) + 0.5)
    counts, offsets, widths = [], [], []
    for row in phi:
        following = np.roll(row, -1)
        up = np.flatnonzero((row <= 0) & (following > 0))
        down = np.flatnonzero((row > 0) & (following <= 0))
        counts.append(up.size)
        x_up = up + row[up] / (row[up] - following[up])
        x_down = down + row[down] / (row[down] - following[down])
        if up.size == wanted and x_up[0] < x_down[0]:
            offsets.append(np.max(np.abs((x_up + x_down) / 2 - ideal)))
            widths.append(x_down - x_up)
        else:
            offsets.append(np.inf)
    return np.array(counts), np.array(offsets), np.array(widths)


def chain_function(x):
    """N/S + 2 chi N for a symmetric Gaussian diblock, x = (k Rg)^2."""
    return 2 * x**2 / (x - 3 + 4 * np.exp(-x / 2) - np.exp(-x))


# ---- link between segregation strength and quench depth ----
beads = 600
separation = np.abs(np.subtract.outer(np.arange(beads), np.arange(beads)))
for x in (2.0, 3.8, 7.0):
    pair = np.exp(-x * separation / beads) / beads
    half = beads // 2
    s_aa, s_bb = pair[:half, :half].sum(), pair[half:, half:].sum()
    s_ab = pair[:half, half:].sum()
    summed = beads * (s_aa + s_bb + 2 * s_ab) / (s_aa * s_bb - s_ab**2)
    assert abs(summed / chain_function(x) - 1) < 0.005

x_star = optimize.minimize_scalar(chain_function, bounds=(2, 6),
                                  method="bounded",
                                  options={"xatol": 1e-8}).x
f_star = chain_function(x_star)
h_x = 0.01
curvature = (chain_function(x_star + h_x) + chain_function(x_star - h_x)
             - 2 * f_star) / h_x**2
chain_scale = x_star**2 * curvature / 2
chi_n = 18.0
depth_final = (2 * chi_n - f_star) / chain_scale
depth_first = 0.25
chi_n_first = (f_star + chain_scale * depth_first) / 2

# ---- equilibrium lamella; pitches where four lines beat three and five ----
# Unguided energies of straight lines; lamellae across the guide not compared.
small = 0.05
small_energy, small_amplitudes = lamella(small, 1.0)
assert abs(small_amplitudes[0]**2 / (4 * small / 3) - 1) < 0.01
assert abs(small_energy / (-small**2 / 6) - 1) < 0.01
k_best = optimize.minimize_scalar(
    lambda k: lamella(depth_final, k)[0], bounds=(0.8, 1.2),
    method="bounded", options={"xatol": 1e-7}).x
period = 2 * np.pi / k_best
energy_best, amplitudes = lamella(depth_final, k_best)
assert k_best < 1


def crossing(n):
    def difference(pitch):
        return (lamella(depth_final, 2 * np.pi * n / pitch)[0]
                - lamella(depth_final, 2 * np.pi * (n + 1) / pitch)[0])
    return optimize.brentq(difference, n * period,
                           (n + 1) * period) / period


window = crossing(3), crossing(4)
for n, edge in zip((3, 4), window):
    assert abs(edge / np.sqrt(n * (n + 1)) - 1) < 0.03

# ---- integrator tests ----
strength = 0.2
strip_guide = guide_profile(4 * CELLS, strength)
strip = GuidedCopolymer((1, 4 * CELLS), (1.0, 4 * period),
                        depth_final, strip_guide)
angle = 2 * np.pi * np.arange(4 * CELLS) / (4 * CELLS)
start = 0.3 * np.cos(4 * angle) + 0.1 * np.sin(angle) + 0.05
wave = 2 * np.pi * np.fft.fftfreq(4 * CELLS, period / CELLS)
laplacian = np.fft.ifft(-(wave**2)[:, None]
                        * np.fft.fft(np.eye(4 * CELLS), axis=0),
                        axis=0).real


def flow(_, phi):
    potential = (phi**3 - (2 + depth_final) * phi - strip_guide
                 - laplacian @ phi)
    return laplacian @ potential - (phi - phi.mean())


reference = integrate.solve_ivp(flow, (0, 2), start, method="LSODA",
                                rtol=1e-9, atol=1e-10)
assert reference.success
step_errors = []
for dt in (0.01, 0.005):
    result, _ = strip.run(start[None, :], dt, int(round(2 / dt)))
    step_errors.append(np.max(np.abs(result[0] - reference.y[:, -1])))
error_ratio = step_errors[0] / step_errors[1]
assert 1.7 < error_ratio < 2.3

rng = np.random.default_rng(11)
balance_model = GuidedCopolymer((24, 64), (1.5 * period, 4 * period),
                                depth_final, strip_guide)
old = 0.1 + 0.3 * rng.standard_normal((24, 64))
dt_balance = 0.5
new, balance_trace = balance_model.run(old, dt_balance, 1)
change = new - old
change_hat = fft.rfft2(change)
remainder = np.mean(0.5 * (3 * old**2 - 2 - depth_final) * change**2
                    + old * change**3 + change**4 / 4)
predicted_change = (
    -(1 / dt_balance + 0.5)
    * balance_model.quadratic(change_hat, balance_model.inverse_k2)
    - balance_model.stabilizer * np.mean(change**2)
    - 0.5 * balance_model.quadratic(change_hat, balance_model.k2)
    + remainder)
actual_change = balance_model.energy(new) - balance_model.energy(old)
balance_error = abs(actual_change - predicted_change)
assert balance_error < 1e-11
assert balance_trace["drift"] < 1e-13

_, huge_trace = strip.run(start[None, :], 100.0, 300)
assert np.max(np.diff(huge_trace["energy"])) < 1e-12
assert huge_trace["peak"] <= np.sqrt(2 + depth_final)

growth = {}
for depth in (depth_first, depth_final):
    plain = GuidedCopolymer((1, 4 * CELLS), (1.0, 4 * period), depth, 0.0)
    for n in (4, 5):
        seed_wave = 1e-6 * np.cos(n * angle)[None, :]
        grown, _ = plain.run(seed_wave, 1e-4, 1000)
        rate = np.log(np.max(np.abs(grown)) / 1e-6) / 0.1
        k2 = (n * k_best / 4)**2
        formula = (2 + depth) * k2 - k2**2 - 1
        assert abs(rate - formula) < 0.005 * max(1, abs(formula))
        growth[depth, n] = rate
assert growth[depth_first, 4] > growth[depth_first, 5]
assert growth[depth_final, 4] < growth[depth_final, 5]

# ---- main anneals and controls ----
shape = (6 * CELLS, 8 * CELLS)
box = (6 * period, 8 * period)
dt, stage_steps, noise = 0.1, 1000, 0.2


def anneal(seed, field_strength, schedule):
    phi = noise * np.random.default_rng(seed).standard_normal(shape)
    phi -= phi.mean()
    traces = []
    for depth, steps in schedule:
        model = GuidedCopolymer(shape, box, depth,
                                guide_profile(shape[1], field_strength))
        phi, trace = model.run(phi, dt, steps)
        assert np.max(np.diff(trace["energy"])) < 1e-12
        assert trace["drift"] < 1e-12
        traces.append(trace)
    return phi, traces


two_depths = [(depth_first, stage_steps), (depth_final, stage_steps)]
guided, guided_traces = anneal(1, strength, two_depths)
second, second_traces = anneal(2, strength, two_depths)
unguided, _ = anneal(1, 0.0, two_depths)
direct, direct_traces = anneal(1, strength,
                               [(depth_final, 2 * stage_steps)])
for traces in (guided_traces, second_traces):
    for trace, (depth, _) in zip(traces, two_depths):
        assert trace["peak"] <= np.sqrt(2 + depth)

counts, offsets, widths = measure_lines(guided)
assert np.all(counts == 8) and np.max(offsets) < CELLS / 20
seed_difference = np.max(np.abs(guided - second))
assert seed_difference < 0.02
registered = {}
for name, field in (("guided", guided), ("second", second),
                    ("unguided", unguided), ("direct", direct)):
    registered[name] = np.mean(measure_lines(field)[1] < CELLS / 10)
assert registered["guided"] == registered["second"] == 1
assert registered["unguided"] < 0.5
line_mode = 2 * abs(np.fft.fft(guided.mean(axis=0))[8]) / shape[1]
assert abs(line_mode / amplitudes[0] - 1) < 0.03

# ---- physical scale and neglected effects; rough PS-b-PMMA values ----
period_nm, film_nm, temperature = 28.0, 28.0, 500.0
molar_mass, density = 51.0, 1100.0          # kg/mol, kg/m^3
monomer_mass, segment_nm = 0.102, 0.70      # kg/mol, nm
unit_nm = period_nm / period
cell_nm = period_nm / CELLS
chain_volume = molar_mass / (density * constants.N_A) * 1e27    # nm^3
phi_peak = np.max(np.abs(amplitudes @ COSINES))
composition_scale = phi_peak / 0.5          # pure domain centres assumed
energy_unit = (constants.k * temperature * chain_scale
               / (chain_volume * 1e-27 * composition_scale**2))  # J/m^3
contrast = 2 * strength * phi_peak * energy_unit * film_nm * 1e-9 * 1e3

strain = 0.01
layer_modulus = (lamella(depth_final, k_best / (1 + strain))[0]
                 + lamella(depth_final, k_best / (1 - strain))[0]
                 - 2 * energy_best) / strain**2
assert abs(layer_modulus / (2 * amplitudes[0]**2) - 1) < 0.15
bending = 0.5 * np.sum(amplitudes**2 / (HARMONICS * k_best)**4)
fine = GuidedCopolymer((32, 64), (6 * period, period), depth_final, 0.0)
x_grid = period * np.arange(64) / 64
y_angle = 2 * np.pi * np.arange(32) / 32
bend_size, q = 0.05, k_best / 6


def bent_energy(size):
    position = x_grid[None, :] - size * np.cos(y_angle)[:, None]
    field = sum(a * np.cos(n * k_best * position)
                for a, n in zip(amplitudes, HARMONICS))
    return fine.energy(field)


bend_cost = bent_energy(bend_size) - bent_energy(0.0)
assert abs(bend_cost / (bending * q**4 * bend_size**2 / 4) - 1) < 0.06

guide_mode = 2 * abs(np.fft.fft(strip_guide)[4]) / strip_guide.size
assert abs(guide_mode / (strength / (2 * np.pi)) - 1) < 0.02
pinning = guide_mode * amplitudes[0] * k_best**2 / 2
integral = special.gamma(0.25)**2 / (4 * np.sqrt(np.pi))
mode_sum = integral / (2 * np.pi * np.sqrt(layer_modulus)
                       * (bending * pinning)**0.25)
log_x = np.arange(-20, 40, 0.1)[:, None]
log_y = np.arange(-20, 20, 0.1)[None, :]
quadrature = np.sum(np.exp(log_x + log_y) / (
    layer_modulus * np.exp(2 * log_x) + bending * np.exp(4 * log_y)
    + pinning)) * 0.1**2 / np.pi**2
assert abs(quadrature / mode_sum - 1) < 1e-4
thermal = constants.k * temperature / (energy_unit * (unit_nm * 1e-9)**3)
jitter_nm = unit_nm * np.sqrt(thermal * mode_sum / (film_nm / unit_nm))

segments = molar_mass / monomer_mass
coil_nm = segment_nm * np.sqrt(segments / 6)
model_period_nm = period * coil_nm / np.sqrt(x_star)

# ---- output ----
print(f"chain function: x* = {x_star:.4f}, minimum = {f_star:.3f}")
print(f"chain curvature scale c = {chain_scale:.3f}")
print(f"chi N: first {chi_n_first:.2f}, final {chi_n:.2f}")
print(f"depth: first {depth_first:.3f}, final {depth_final:.3f}")
print(f"optimum k = {k_best:.5f}, L0 = {period:.4f} model lengths")
print("lamella amplitudes n=1,3,5,7:",
      " ".join(f"{a:.4f}" for a in amplitudes))
print(f"unguided lamella energy density = {energy_best:.5f} model units")
print(f"four lines beat three and five (unguided) for P/L0 = {window[0]:.3f} to {window[1]:.3f}")
print(f"one-mode estimate of this range = {np.sqrt(12):.3f} to {np.sqrt(20):.3f}")
for (depth, n), rate in growth.items():
    print(f"growth rate, depth {depth:.3f}, n={n}: {rate:.4f} model units")
print(f"ODE comparison errors, dt=0.01,0.005: {step_errors[0]:.3e}, "
      f"{step_errors[1]:.3e}")
print(f"error ratio on halving dt = {error_ratio:.3f}")
print(f"energy-balance error = {balance_error:.1e} model units")
print(f"largest energy change per step at dt=100: "
      f"{np.max(np.diff(huge_trace['energy'])):.1e}")
print(f"grid = {shape[1]} x {shape[0]}, dt = {dt}, "
      f"steps per stage = {stage_steps}")
print(f"noise rms = {noise}, guide strength = {strength} model units")
print(f"L0 = {period_nm:.1f} nm, guide pitch = {4 * period_nm:.1f} nm")
print(f"box = {8 * period_nm:.0f} x {6 * period_nm:.0f} nm, "
      f"cell = {cell_nm:.2f} nm")
for i, trace in enumerate(guided_traces, 1):
    e = trace["energy"]
    print(f"stage {i} energy: {e[0]:.5f} to {e[-1]:.5f} model units")
    print(f"stage {i} largest step change = {np.max(np.diff(e)):.1e}")
    print(f"stage {i} peak |phi| = {trace['peak']:.3f}, "
          f"bound = {np.sqrt(2 + two_depths[i - 1][0]):.3f}")
    print(f"stage {i} mass drift = {trace['drift']:.1e}")
print(f"lines per row: min {counts.min()}, max {counts.max()}")
print(f"worst line-centre offset = {np.max(offsets) * cell_nm:.3f} nm")
print("mean widths, guide line then next three (nm):",
      " ".join(f"{w * cell_nm:.3f}" for w in widths.mean(axis=0)[:4]))
print(f"largest field difference between seeds = {seed_difference:.1e}")
for name, fraction in registered.items():
    print(f"registered rows, {name}: {100 * fraction:.1f} %")
direct_counts = measure_lines(direct)[0]
print(f"direct quench lines per row: {direct_counts.min()} to "
      f"{direct_counts.max()}")
print(f"direct quench final energy = "
      f"{direct_traces[0]['energy'][-1]:.5f} model units")
print(f"rough inputs: {molar_mass:.0f} kg/mol, {density:.0f} kg/m3, "
      f"{temperature:.0f} K")
print(f"film thickness = {film_nm:.1f} nm, chain volume = "
      f"{chain_volume:.1f} nm3")
print(f"energy-density unit = {energy_unit:.3e} J/m3")
print(f"implied guide contrast = {contrast:.2f} mJ/m2")
print(f"moduli B, K, G = {layer_modulus:.3f}, {bending:.3f}, "
      f"{pinning:.4f} model units")
print(f"thermal energy = {thermal:.3f} model units")
print(f"neglected thermal line jitter, rms = {jitter_nm:.2f} nm")
print(f"rough coil: segment {segment_nm:.2f} nm, N = {segments:.0f}, "
      f"Rg = {coil_nm:.2f} nm")
print(f"period from unstretched coil = {model_period_nm:.1f} nm")
print(f"period shortfall = "
      f"{100 * (1 - model_period_nm / period_nm):.0f} %")
print("tests ok")
```

Running it gives:

```
chain function: x* = 3.7852, minimum = 20.990
chain curvature scale c = 6.895
chi N: first 11.36, final 18.00
depth: first 0.250, final 2.177
optimum k = 0.98424, L0 = 6.3838 model lengths
lamella amplitudes n=1,3,5,7: 1.7679 -0.1503 0.0131 -0.0012
unguided lamella energy density = -0.83660 model units
four lines beat three and five (unguided) for P/L0 = 3.462 to 4.470
one-mode estimate of this range = 3.464 to 4.472
growth rate, depth 0.250, n=4: 0.2411 model units
growth rate, depth 0.250, n=5: 0.1145 model units
growth rate, depth 2.177, n=4: 2.1066 model units
growth rate, depth 2.177, n=5: 3.0282 model units
ODE comparison errors, dt=0.01,0.005: 6.320e-03, 2.984e-03
error ratio on halving dt = 2.118
energy-balance error = 0.0e+00 model units
largest energy change per step at dt=100: -8.0e-12
grid = 128 x 96, dt = 0.1, steps per stage = 1000
noise rms = 0.2, guide strength = 0.2 model units
L0 = 28.0 nm, guide pitch = 112.0 nm
box = 224 x 168 nm, cell = 1.75 nm
stage 1 energy: 0.78157 to -0.02085 model units
stage 1 largest step change = -9.0e-10
stage 1 peak |phi| = 0.789, bound = 1.500
stage 1 mass drift = 3.5e-18
stage 2 energy: -0.21378 to -0.86560 model units
stage 2 largest step change = -1.0e-10
stage 2 peak |phi| = 1.649, bound = 2.044
stage 2 mass drift = 9.0e-18
lines per row: min 8, max 8
worst line-centre offset = 0.161 nm
mean widths, guide line then next three (nm): 14.214 13.931 13.924 13.930
largest field difference between seeds = 5.2e-03
registered rows, guided: 100.0 %
registered rows, second: 100.0 %
registered rows, unguided: 0.0 %
registered rows, direct: 30.2 %
direct quench lines per row: 5 to 8
direct quench final energy = -0.81803 model units
rough inputs: 51 kg/mol, 1100 kg/m3, 500 K
film thickness = 28.0 nm, chain volume = 77.0 nm3
energy-density unit = 5.820e+04 J/m3
implied guide contrast = 1.06 mJ/m2
moduli B, K, G = 6.068, 1.665, 0.0269 model units
thermal energy = 1.406 model units
neglected thermal line jitter, rms = 1.05 nm
rough coil: segment 0.70 nm, N = 500, Rg = 6.39 nm
period from unstretched coil = 21.0 nm
period shortfall = 25 %
tests ok
```
